# The ballistic floor of contact resistivity and its dependence on valley number: a program that tests the result

```python
# Result under test: the reservoir-to-reservoir ballistic resistivity of a
# transparent metal-semiconductor plane at zero temperature is
#   rho_B = (h / 2 q^2) * 4 pi / (g kF^2),  kF = (3 pi^2 n / g)^(1/3),
# about 8e-10 ohm cm2 for g = 1, n = 1e20 cm^-3, and proportional to g^(-1/3).
# n: total electron density; g: number of valleys; kF: Fermi wavenumber.
# Internal units: nm, eV, ohm; masses in units of the free-electron mass.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import toeplitz
from scipy.optimize import brentq
from scipy.special import expit, expn

KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # hbar^2/2m0 in eV nm^2
G0 = 2 * sc.e**2 / sc.h                         # conductance quantum, S
KB = sc.k / sc.e                                # eV/K
TO_CM2 = 1e-14                                  # nm^2 to cm^2


def fermi_k(n, g):
    return (3 * np.pi**2 * n / g) ** (1 / 3)


def rho_floor(n, g):
    return 4 * np.pi / (G0 * g * fermi_k(n, g)**2) * TO_CM2


def rho_from_modes(modes):
    return TO_CM2 / (G0 * modes)


# Fill a periodic box with electrons and count occupied transverse modes.
BOX = 300.0
idx = np.arange(-70, 71, dtype=float)


def counted_modes(n, g, masses=(1.0, 1.0, 1.0)):
    energy = (idx[:, None, None]**2 / masses[0]
              + idx[None, :, None]**2 / masses[1]
              + idx[None, None, :]**2 / masses[2])
    filled = int(round(n * BOX**3 / (2 * g)))
    top = np.partition(energy.ravel(), filled - 1)[filled - 1]
    return np.count_nonzero((energy <= top).any(axis=2)) / BOX**2


def chemical_potential(n, kt, mass, g):
    def excess(mu):
        s = np.linspace(0, np.sqrt(max(mu, 0) + 40 * kt), 8001)
        integral = trapezoid(2 * s**2 * expit((mu - s**2) / kt), s)
        return g / (2 * np.pi**2) * (mass / KIN)**1.5 * integral / n - 1
    return brentq(excess, -1.5, 3.0, xtol=1e-13)


def wkb_transmission(ez, mass_z, top, width):
    e = np.clip(ez / top, 1e-14, 1.0)
    root = np.sqrt(1 - e)
    action = width * np.sqrt(mass_z * top / KIN) * (
        root - e * np.log((1 + root) / np.sqrt(e)))
    return np.exp(-action)


def thermal_modes(mu, kt, valleys, barrier=None):
    # valleys: (number, in-plane mean mass, mass along the current)
    # barrier: (top above bulk band edge, depletion width)
    upper = max(mu, 0) + 40 * kt
    ez = np.linspace(0, upper, 40001)
    total = 0.0
    for number, mass_par, mass_z in valleys:
        t = 1.0 if barrier is None else wkb_transmission(ez, mass_z, *barrier)
        total += number * mass_par / (4 * np.pi * KIN) * trapezoid(
            t * expit((mu - ez) / kt), ez)
    return total


def flux_modes(mu_or_kf, kt, mass, alpha=0.0, is_kf=False):
    # Direct k-space integral of forward velocity times -df/dE, one valley.
    k = np.linspace(0, 5, 50001)

    def band(kk):
        e0 = KIN * kk**2 / mass
        if alpha == 0:
            return e0
        return (np.sqrt(1 + 4 * alpha * e0) - 1) / (2 * alpha)
    mu = band(mu_or_kf) if is_kf else mu_or_kf
    energy = band(k)
    f = expit((mu - energy) / kt)
    slope = np.gradient(energy, k)
    x, w = np.polynomial.legendre.leggauss(8)
    angular = np.sum(0.5 * w * 0.5 * (x + 1))
    radial = trapezoid(2 * np.pi * k**2 * slope * f * (1 - f) / kt, k)
    return angular * radial / (4 * np.pi**2)


def slab_resistance(length, cells):
    # Isotropic scattering between two ideal contacts; length in mean free paths.
    # Returns total resistance divided by the ballistic resistance.
    h = length / cells
    edge = np.linspace(0, length, cells + 1)
    e3 = expn(3, np.arange(cells + 1) * h)
    row = np.empty(cells)
    row[0] = 2 * (h - 0.5 + e3[1])
    row[1:] = e3[:-2] - 2 * e3[1:-1] + e3[2:]
    matrix = np.eye(cells) - toeplitz(row) / (2 * h)
    source = (expn(3, edge[:-1]) - expn(3, edge[1:])) / (2 * h)
    occupation = np.linalg.solve(matrix, source)
    escape = expn(3, length - edge[1:]) - expn(3, length - edge[:-1])
    return 1 / (2 * (expn(3, length) + escape @ occupation))


# Example inputs: silicon values are rough typical ones.
n = 0.1                                         # nm^-3, equal to 1e20 cm^-3
m_l, m_t, eps_r = 0.92, 0.19, 11.7
temperature, side = 300.0, 20.0
kt = KB * temperature
m_dos = (m_l * m_t**2)**(1 / 3)

# Floor, valley scaling and density scaling against explicit state counting.
counted = {}
for g in (1, 2, 3, 6):
    counted[g] = rho_from_modes(g * counted_modes(n, g))
    assert abs(counted[g] / rho_floor(n, g) - 1) < 0.01  # finite-box counting
valley_exponent = np.log(counted[6] / counted[1]) / np.log(6)
assert abs(valley_exponent + 1 / 3) < 0.01
half_density = rho_from_modes(counted_modes(n / 2, 1))
density_exponent = np.log(counted[1] / half_density) / np.log(2)
assert abs(density_exponent + 2 / 3) < 0.015
assert abs(rho_floor(n, 1) / 8e-10 - 1) < 0.05

# Mass and isotropic nonparabolicity drop out at low temperature.
kf1, kf6 = fermi_k(n, 1), fermi_k(n, 6)
for mass, alpha in ((0.1, 0.0), (1.0, 0.0), (0.3, 0.5), (0.1, 1.0)):
    rho = rho_from_modes(flux_modes(kf1, 0.001, mass, alpha, True))
    assert abs(rho / rho_floor(n, 1) - 1) < 1e-3

# Resistance assigned to each contact by extrapolating a diffusive slab.
r_short, r_long = slab_resistance(8, 600), slab_resistance(16, 1200)
slab_slope = (r_long - r_short) / 8
end_share = (r_short - 8 * slab_slope) / 2
cut = 0.01
milne = 6 / np.pi**2 + (0.2 * cut + quad(
    lambda x: 3 / x**2 - 1 / (1 - x / np.tan(x)), cut, np.pi / 2)[0]) / np.pi
assert abs(slab_slope - 0.75) < 2e-3
assert abs(end_share - 0.75 * milne) < 5e-3

# Finite temperature.
mu1 = chemical_potential(n, kt, m_dos, 1)
mu6 = chemical_potential(n, kt, m_dos, 6)
modes1_hot = thermal_modes(mu1, kt, [(1, m_dos, m_dos)])
modes6_hot = thermal_modes(mu6, kt, [(6, m_dos, m_dos)])
assert abs(6 * flux_modes(mu6, kt, m_dos) / modes6_hot - 1) < 1e-3
rho1_hot, rho6_hot = rho_from_modes(modes1_hot), rho_from_modes(modes6_hot)
hot_exponent = np.log(rho6_hot / rho1_hot) / np.log(6)
dilute = []
for g in (1, 6):
    mu = chemical_potential(1e-6, kt, m_dos, g)
    dilute.append(thermal_modes(mu, kt, [(g, m_dos, m_dos)]))
assert abs(dilute[1] / dilute[0] - 1) < 1e-3

# Ellipsoidal valleys, current along a cubic axis.
r = np.sqrt(m_l / m_t)
shape_gain = (2 * r**(-2 / 3) + 4 * r**(1 / 3)) / 6
count_ellipsoids = (2 * counted_modes(n, 6, (m_t, m_t, m_l))
                    + 4 * counted_modes(n, 6, (m_l, m_t, m_t)))
rho_ellipsoid = rho_floor(n, 6) / shape_gain
assert abs(rho_from_modes(count_ellipsoids) / rho_ellipsoid - 1) < 0.01
silicon = [(2, m_t, m_l), (4, np.sqrt(m_l * m_t), m_t)]
rho_si_hot = rho_from_modes(thermal_modes(mu6, kt, silicon))

# Depletion barrier; phi is its height above the Fermi level.
barriers = {}
for phi in (0.2, 0.5):
    top = phi + mu6
    width = np.sqrt(2 * eps_r * sc.epsilon_0 * top / (sc.e * n * 1e27)) * 1e9
    rho = rho_from_modes(thermal_modes(mu6, kt, silicon, (top, width)))
    barriers[phi] = (width, rho)
    assert rho > rho_si_hot

# Compare the elementary WKB action with quadrature, then with a wave solution.
top, width = 0.5 + mu6, barriers[0.5][0]
start = 1 - np.sqrt(mu6 / top)
action = 2 * quad(lambda u: width * np.sqrt(max(
    m_t * (top * (1 - u)**2 - mu6) / KIN, 0)), 0, start)[0]
wkb = float(wkb_transmission(mu6, m_t, top, width))
assert abs(np.exp(-action) / wkb - 1) < 1e-5
metal_depth = 5.0                               # eV below the Fermi level
k_metal = np.sqrt(m_t * metal_depth / KIN)
k_semi = np.sqrt(m_t * mu6 / KIN)
wave = solve_ivp(
    lambda x, y: [y[1], m_t / KIN * (top * (1 - x / width)**2 - mu6) * y[0]],
    (0, width), np.array([1.0, -1j * k_metal]), rtol=1e-9, atol=1e-11)
psi, dpsi = wave.y[:, -1]
wave_t = k_metal / k_semi / abs((psi + 1j * dpsi / k_semi) / 2)**2
assert 0.25 < wave_t / wkb < 4                  # WKB omits matching prefactors

area = side**2
modes1 = kf1**2 / (4 * np.pi)
print(f"Electron density: {n * 1e21:.2e} cm^-3")
print(f"Conductance quantum 2q^2/h: {G0 * 1e6:.3f} uS")
print(f"Fermi wavenumber, 1 valley: {kf1:.4f} nm^-1")
print(f"Fermi wavenumber, 6 valleys: {kf6:.4f} nm^-1")
print(f"Modes per area, 1 valley: {modes1:.4f} nm^-2")
print(f"Modes per area, 6 valleys: {6 * kf6**2 / (4 * np.pi):.4f} nm^-2")
for g in (1, 2, 3, 6):
    print(f"Floor, {g} valley(s): {rho_floor(n, g):.3e} ohm cm2; "
          f"box count: {counted[g]:.3e} ohm cm2")
print(f"Counted valley exponent: {valley_exponent:.4f} (no unit)")
print(f"Counted density exponent: {density_exponent:.4f} (no unit)")
print(f"Contact side: {side:.1f} nm")
print(f"Modes in contact, 1 valley: {modes1 * area:.1f} (no unit)")
for g in (1, 6):
    print(f"Contact resistance, {g} valley(s): "
          f"{rho_floor(n, g) / (area * TO_CM2):.1f} ohm")
print(f"Slab slope per mean free path: {slab_slope:.4f} R_B")
print(f"Milne length: {milne:.4f} mean free paths")
print(f"End resistance per contact: {end_share:.4f} R_B")
print(f"End resistivity, 1 valley: {end_share * rho_floor(n, 1):.3e} ohm cm2")
print(f"Rough masses, long and transverse: {m_l:.2f}, {m_t:.2f} m0")
print(f"Density-of-states mass per valley: {m_dos:.4f} m0")
print(f"Temperature: {temperature:.0f} K; kT: {kt * 1e3:.2f} meV")
print(f"Fermi energy at 0 K, 1 valley: {KIN * kf1**2 / m_dos:.4f} eV")
print(f"Fermi energy at 0 K, 6 valleys: {KIN * kf6**2 / m_dos:.4f} eV")
print(f"Chemical potential at 300 K, 1 valley: {mu1:.4f} eV")
print(f"Chemical potential at 300 K, 6 valleys: {mu6:.4f} eV")
print(f"Floor at 300 K, 1 isotropic valley: {rho1_hot:.3e} ohm cm2")
print(f"Floor at 300 K, 6 isotropic valleys: {rho6_hot:.3e} ohm cm2")
print(f"Valley exponent at 300 K, 1 to 6: {hot_exponent:.4f} (no unit)")
print(f"Dilute conductance ratio, 6 to 1 valleys: "
      f"{dilute[1] / dilute[0]:.5f} (no unit)")
print(f"Ellipsoid axis ratio k_l/k_t: {r:.4f} (no unit)")
print(f"Ellipsoid conductance factor: {shape_gain:.4f} (no unit)")
print(f"Floor at 0 K, 6 ellipsoids: {rho_ellipsoid:.3e} ohm cm2")
print(f"Floor at 300 K, 6 ellipsoids: {rho_si_hot:.3e} ohm cm2")
print(f"Relative permittivity: {eps_r:.1f} (no unit)")
for phi, (w, rho) in barriers.items():
    print(f"Barrier {phi:.1f} eV: width {w:.2f} nm; resistivity {rho:.2e} "
          f"ohm cm2; ratio to floor {rho / rho_si_hot:.1f}")
print(f"WKB transmission, 0.5 eV, light mass: {wkb:.4f} (no unit)")
print(f"Metal band depth in wave check: {metal_depth:.1f} eV")
print(f"Wave transmission, same barrier: {wave_t:.4f} (no unit)")
print("checks complete")
```

Running it gives:

```
Electron density: 1.00e+20 cm^-3
Conductance quantum 2q^2/h: 77.481 uS
Fermi wavenumber, 1 valley: 1.4360 nm^-1
Fermi wavenumber, 6 valleys: 0.7902 nm^-1
Modes per area, 1 valley: 0.1641 nm^-2
Modes per area, 6 valleys: 0.2982 nm^-2
Floor, 1 valley(s): 7.866e-10 ohm cm2; box count: 7.869e-10 ohm cm2
Floor, 2 valley(s): 6.243e-10 ohm cm2; box count: 6.242e-10 ohm cm2
Floor, 3 valley(s): 5.454e-10 ohm cm2; box count: 5.431e-10 ohm cm2
Floor, 6 valley(s): 4.329e-10 ohm cm2; box count: 4.324e-10 ohm cm2
Counted valley exponent: -0.3342 (no unit)
Counted density exponent: -0.6657 (no unit)
Contact side: 20.0 nm
Modes in contact, 1 valley: 65.6 (no unit)
Contact resistance, 1 valley(s): 196.6 ohm
Contact resistance, 6 valley(s): 108.2 ohm
Slab slope per mean free path: 0.7500 R_B
Milne length: 0.7104 mean free paths
End resistance per contact: 0.5328 R_B
End resistivity, 1 valley: 4.191e-10 ohm cm2
Rough masses, long and transverse: 0.92, 0.19 m0
Density-of-states mass per valley: 0.3214 m0
Temperature: 300 K; kT: 25.85 meV
Fermi energy at 0 K, 1 valley: 0.2444 eV
Fermi energy at 0 K, 6 valleys: 0.0740 eV
Chemical potential at 300 K, 1 valley: 0.2421 eV
Chemical potential at 300 K, 6 valleys: 0.0652 eV
Floor at 300 K, 1 isotropic valley: 7.940e-10 ohm cm2
Floor at 300 K, 6 isotropic valleys: 4.767e-10 ohm cm2
Valley exponent at 300 K, 1 to 6: -0.2847 (no unit)
Dilute conductance ratio, 6 to 1 valleys: 1.00003 (no unit)
Ellipsoid axis ratio k_l/k_t: 2.2005 (no unit)
Ellipsoid conductance factor: 1.0642 (no unit)
Floor at 0 K, 6 ellipsoids: 4.068e-10 ohm cm2
Floor at 300 K, 6 ellipsoids: 4.480e-10 ohm cm2
Relative permittivity: 11.7 (no unit)
Barrier 0.2 eV: width 1.85 nm; resistivity 1.96e-09 ohm cm2; ratio to floor 4.4
Barrier 0.5 eV: width 2.70 nm; resistivity 1.84e-08 ohm cm2; ratio to floor 41.2
WKB transmission, 0.5 eV, light mass: 0.0349 (no unit)
Metal band depth in wave check: 5.0 eV
Wave transmission, same barrier: 0.0460 (no unit)
checks complete
```
